# Diagonal links in the percolation model of gate-dielectric breakdown: test program

```python
# Result under test: low-density breakdown of a cubic percolation lattice.
# n layers, N = L*L cells per layer, each defective with probability p.
# Face, edge and corner links: P = N * 9**(n-1) * p**n + higher orders.
# Face links only:             P = N * p**n + higher orders.
# Breakdown = linked defects join bottom and top; paths may go sideways
# or backwards. Lateral boundaries are periodic unless called open.
import math
from itertools import chain, combinations
import numpy as np
from scipy import constants, integrate, ndimage, stats


def adjacency(side, layers, links, periodic=True):
    cells = np.array(list(np.ndindex(layers, side, side)))
    gap = np.abs(cells[:, None, :] - cells[None, :, :])
    if periodic:
        gap[:, :, 1:] = np.minimum(gap[:, :, 1:], side - gap[:, :, 1:])
    return (gap.max(axis=2) == 1) if links == "all" else (gap.sum(axis=2) == 1)


def subsets(first, last, size):
    total = math.comb(last - first, size)
    flat = chain.from_iterable(combinations(range(first, last), size))
    return np.fromiter(flat, dtype=np.int16, count=total * size).reshape(total, size)


def spanning(sets, linked, area, layers):
    size = sets.shape[1]
    reached = [sets[:, i] < area for i in range(size)]
    pairs = {(i, j): linked[sets[:, i], sets[:, j]]
             for i, j in combinations(range(size), 2)}
    for _ in range(size - 1):
        for (i, j), joined in pairs.items():
            spread = joined & (reached[i] | reached[j])
            reached[i] = reached[i] | spread
            reached[j] = reached[j] | spread
    result = np.zeros(len(sets), dtype=bool)
    for i in range(size):
        result |= reached[i] & (sets[:, i] >= area * (layers - 1))
    return result


def count_spanning(side, layers, size, links):
    # By translation symmetry, fix one bottom cell and divide each set's
    # weight by its number of bottom cells.
    area = side * side
    rest = subsets(1, area * layers, size - 1)
    sets = np.hstack([np.zeros((len(rest), 1), dtype=np.int16), rest])
    good = sets[spanning(sets, adjacency(side, layers, links), area, layers)]
    if size == layers:
        assert np.all(np.sort(good // area, axis=1) == np.arange(layers))
    bottom = (good < area).sum(axis=1)
    return int(round(area * np.sum(1.0 / bottom)))


def slope_loss(layers):
    return 8 + 4 * (layers - 2) / 81


def open_paths(side, layers):
    walks = np.ones(side)
    for _ in range(layers - 1):
        padded = np.pad(walks, 1)
        walks = padded[:-2] + padded[1:-1] + padded[2:]
    return walks.sum() ** 2


def bounds(cells, layers, p, paths=None):
    upper_mean = cells * 9 ** (layers - 1) * p ** layers
    mean = upper_mean if paths is None else paths * p ** layers
    lower = mean * (1 - 0.5 * ((1 + 9 * p) ** layers - 1 + mean))
    return lower, upper_mean * (1 - 26 * p) ** (-(layers - 2))


# Exact low-order coefficients from exhaustive enumeration.
print("Enumeration, 5 x 5 cells per layer (counts, dimensionless)")
for layers in (2, 3, 4):
    for links in ("face", "all"):
        lead = count_spanning(5, layers, layers, links)
        larger = count_spanning(5, layers, layers + 1, links)
        following = larger - (25 * layers - layers) * lead
        if links == "all":
            expected = 25 * 9 ** (layers - 1)
            expected_next = -expected * slope_loss(layers)
        else:
            expected = 25
            expected_next = 25 * 4 * (layers - 2)
        assert lead == expected
        assert abs(following - expected_next) < 1e-6
        print(f"n={layers}, {links:4s} links: coefficient p^n {lead}, "
              f"p^(n+1) {following}")

# Open lateral edges, counted without using translation symmetry.
open_sets = subsets(0, 27, 3)
open_count = spanning(open_sets, adjacency(3, 3, "all", False), 9, 3).sum()
assert open_count == round(open_paths(3, 3))
print(f"Open 3 x 3 x 3 lattice: {open_count} direct paths; periodic: {9 * 81}")

# Distinct defect pairs which one further defect turns into a crossing.
sets = subsets(0, 108, 3)
good = sets[spanning(sets, adjacency(6, 3, "all"), 36, 3)]
precursors = set()
for row in good.tolist():
    precursors.update(combinations(row, 2))
assert len(precursors) == 36 * (2 * 9 + 25)
print(f"One-cell-gap precursors, 6 x 6 x 3: {len(precursors)}")

# Unrestricted connectivity at finite density, with open lateral edges.
rng = np.random.default_rng(7)
mc_side, mc_layers, mc_p, batch, batches = 20, 3, 0.01, 5000, 8
hits = 0
for _ in range(batches):
    volume = np.zeros((batch, mc_layers + 1, mc_side, mc_side), dtype=bool)
    volume[:, :mc_layers] = rng.random(
        (batch, mc_layers, mc_side, mc_side), dtype=np.float32) < mc_p
    labels, number = ndimage.label(volume.reshape(-1, mc_side, mc_side),
                                   structure=np.ones((3, 3, 3)))
    labels = labels.reshape(volume.shape)
    touches = np.zeros(number + 1, dtype=bool)
    touches[labels[:, 0]] = True
    touches[0] = False
    hits += touches[labels[:, mc_layers - 1]].any(axis=(1, 2)).sum()
trials = batch * batches
mc_fraction = hits / trials
mc_error = math.sqrt(mc_fraction * (1 - mc_fraction) / trials)
mc_low, mc_high = bounds(mc_side ** 2, mc_layers, mc_p,
                         open_paths(mc_side, mc_layers))
assert mc_low - 4 * mc_error < mc_fraction < mc_high + 4 * mc_error
print(f"Monte Carlo: L={mc_side}, n={mc_layers}, p={mc_p}, trials={trials}")
print(f"Monte Carlo breakdown fraction: {mc_fraction:.5f} +/- {mc_error:.5f}")
print(f"Bounds for that lattice: {mc_low:.5f} to {mc_high:.5f}")

# Gate-dielectric example; round, roughly typical parameters.
cell_nm, layers, side, target, alpha = 1.0, 4, 1000, 1e-4, 0.5
cells = side ** 2
p_face = (target / cells) ** (1 / layers)
p_all = (target / (cells * 9 ** (layers - 1))) ** (1 / layers)
face_years = 10.0
all_years = face_years * (p_all / p_face) ** (1 / alpha)
life_ratio = 9 ** (-(layers - 1) / (layers * alpha))
assert math.isclose(all_years / face_years, life_ratio, rel_tol=1e-12)
low, high = bounds(cells, layers, p_all)
assert low < target < high
print(f"Example cell edge: {cell_nm:.1f} nm; thickness: {layers * cell_nm:.1f} nm")
print(f"Example area: {(side * cell_nm / 1000) ** 2:.1f} um2; N={cells}")
print(f"Target failure fraction: {target:.1e}; generation exponent: {alpha}")
print(f"Permitted p, face links: {p_face:.4e}")
print(f"Permitted p, all links: {p_all:.4e}; ratio {p_all / p_face:.4f}")
print(f"Defect density, face links: {p_face / (cell_nm * 1e-7) ** 3:.3e} cm^-3")
print(f"Defect density, all links: {p_all / (cell_nm * 1e-7) ** 3:.3e} cm^-3")
print(f"Bounds on all-link failure fraction: {low:.4e} to {high:.4e}")
print(f"Weibull slope in time, leading order: {layers * alpha:.2f}")
print(f"Lifetime, face links (set): {face_years:.2f} years")
print(f"Lifetime, all links: {all_years:.3f} years; ratio {life_ratio:.5f}")
print("Leading failure fractions at the permitted all-link p")
for depth in range(3, 7):
    face_value = cells * p_all ** depth
    all_value = face_value * 9 ** (depth - 1)
    print(f"n={depth}: face {face_value:.3e}, all {all_value:.3e}, "
          f"ratio {all_value / face_value:.0f}")
print(f"Factor per added layer: face {p_all:.4e}, all {9 * p_all:.4e}")

# Sizes of effects outside the leading uniform-lattice model.
local_slope = layers - slope_loss(layers) * p_all
edge_factor = open_paths(side, layers) / (cells * 9 ** (layers - 1))
print(f"Next density term: {-100 * slope_loss(layers) * p_all:.3f} percent")
print(f"Local exponent in p with that term: {local_slope:.4f}")
print(f"Open-edge factor on failure fraction: {edge_factor:.5f}")
spread = 0.10
spread_factor = math.prod(1 + k * spread ** 2 for k in range(1, layers))
shape = 1 / spread ** 2
moment = integrate.quad(lambda x: x ** layers
                        * stats.gamma.pdf(x, shape, scale=1 / shape), 0, 3)[0]
assert abs(moment - spread_factor) < 1e-7
print(f"Gamma spread of p, {100 * spread:.0f} percent: factor {spread_factor:.4f}")
thin = 0.01
thin_factor = 1 - thin + thin / (9 * p_all)
print(f"One layer missing on {100 * thin:.0f} percent of area, p there unchanged: "
      f"factor {thin_factor:.3f}")
interface = 3.0
interface_p = [p_all * interface] + [p_all] * (layers - 1)
interface_factor = cells * 9 ** (layers - 1) * math.prod(interface_p) / target
print(f"One interface layer with {interface:.0f} times p: "
      f"factor {interface_factor:.3f}")
gap_mean = cells * p_all ** (layers - 1) * (
    2 * 9 ** (layers - 2) + 25 * (layers - 2) * 9 ** (layers - 3))
print(f"Mean number of one-cell-gap precursors per device: {gap_mean:.4f}")
barrier_ev, mass_ratio = 1.0, 0.2
kappa = math.sqrt(2 * mass_ratio * constants.m_e * barrier_ev * constants.e)
kappa /= constants.hbar
attenuation = math.exp(-2 * kappa * cell_nm * 1e-9)
print(f"Gap barrier: {barrier_ev:.1f} eV; mass: {mass_ratio:.1f} electron masses")
print(f"Zero-bias tunnelling attenuation straight across one cell: {attenuation:.4e}")
temperature, rise, activation = 398.0, 10.0, 0.7
boltzmann_ev = constants.k / constants.e
thermal = math.exp(activation / boltzmann_ev
                   * (1 / temperature - 1 / (temperature + rise)))
print(f"Use temperature: {temperature:.0f} K; activation: {activation:.1f} eV")
print(f"Lifetime divisor for {rise:.0f} K rise: {thermal:.3f}")
voltage, field_rise, acceleration = 1.0, 0.1, 4.0
field = voltage / (layers * cell_nm * 1e-7) / 1e6
field_divisor = math.exp(acceleration * field_rise)
print(f"Gate-layer voltage: {voltage:.1f} V; mean field: {field:.2f} MV/cm")
print(f"Field acceleration (natural exponent): {acceleration:.1f} cm/MV")
print(f"Lifetime divisor for {field_rise:.1f} MV/cm rise: {field_divisor:.3f}")
print("tests ok")
```

It prints:

```
Enumeration, 5 x 5 cells per layer (counts, dimensionless)
n=2, face links: coefficient p^n 25, p^(n+1) 0
n=2, all  links: coefficient p^n 225, p^(n+1) -1800
n=3, face links: coefficient p^n 25, p^(n+1) 100
n=3, all  links: coefficient p^n 2025, p^(n+1) -16300
n=4, face links: coefficient p^n 25, p^(n+1) 200
n=4, all  links: coefficient p^n 18225, p^(n+1) -147600
Open 3 x 3 x 3 lattice: 289 direct paths; periodic: 729
One-cell-gap precursors, 6 x 6 x 3: 1548
Monte Carlo: L=20, n=3, p=0.01, trials=40000
Monte Carlo breakdown fraction: 0.02575 +/- 0.00079
Bounds for that lattice: 0.02422 to 0.04378
Example cell edge: 1.0 nm; thickness: 4.0 nm
Example area: 1.0 um2; N=1000000
Target failure fraction: 1.0e-04; generation exponent: 0.5
Permitted p, face links: 3.1623e-03
Permitted p, all links: 6.0858e-04; ratio 0.1925
Defect density, face links: 3.162e+18 cm^-3
Defect density, all links: 6.086e+17 cm^-3
Bounds on all-link failure fraction: 9.8891e-05 to 1.0324e-04
Weibull slope in time, leading order: 2.00
Lifetime, face links (set): 10.00 years
Lifetime, all links: 0.370 years; ratio 0.03704
Leading failure fractions at the permitted all-link p
n=3: face 2.254e-04, all 1.826e-02, ratio 81
n=4: face 1.372e-07, all 1.000e-04, ratio 729
n=5: face 8.348e-11, all 5.477e-07, ratio 6561
n=6: face 5.081e-14, all 3.000e-09, ratio 59049
Factor per added layer: face 6.0858e-04, all 5.4772e-03
Next density term: -0.493 percent
Local exponent in p with that term: 3.9951
Open-edge factor on failure fraction: 0.99704
Gamma spread of p, 10 percent: factor 1.0611
One layer missing on 1 percent of area, p there unchanged: factor 2.816
One interface layer with 3 times p: factor 3.000
Mean number of one-cell-gap precursors per device: 0.1379
Gap barrier: 1.0 eV; mass: 0.2 electron masses
Zero-bias tunnelling attenuation straight across one cell: 1.0231e-02
Use temperature: 398 K; activation: 0.7 eV
Lifetime divisor for 10 K rise: 1.649
Gate-layer voltage: 1.0 V; mean field: 2.50 MV/cm
Field acceleration (natural exponent): 4.0 cm/MV
Lifetime divisor for 0.1 MV/cm rise: 1.492
tests ok
```
